\section*{How Annealing Temperature Shifts the Competition between Two Crystallizing Phases}

\section{The problem}

A thin amorphous hafnia-zirconia film is annealed to make a memory capacitor. Two crystalline products can form from the amorphous material. Product $L$ stands for the tetragonal or polar orthorhombic material and has the lower activation energy. Product $H$ stands for the monoclinic material. Each forms with a rate constant
\begin{equation}
k_i=\nu_i\,e^{-E_i/\tau},\qquad \tau=k_BT,\qquad i=L,H,
\label{eq:arr}
\end{equation}
where $\nu_i$ is a prefactor independent of temperature. The parameters are round values: $E_L=2.0$ eV, $E_H=2.2$ eV, $\nu_L=10^{12}\ \mathrm{s^{-1}}$ and $\nu_H=10^{13}\ \mathrm{s^{-1}}$. One film is held at $T_1=700$ K (427 $^\circ$C) and an identical one at $T_2=900$ K (627 $^\circ$C).

By what factor does the rate of $L$ relative to that of $H$ change when the hotter anneal is chosen? What does this do to the composition of the finished film?

In the algebra, energies and $\tau$ may be read in hartree, as in atomic units. The formulas contain ratios of energies, so the same expressions serve for numbers in eV, with $k_B=8.617\times10^{-5}$ eV/K.

\section{A tempting solution}

Product $L$ has the lower barrier, so it is the one that thermal energy helps most easily. Its rate constant is $3.99\times10^{-3}\ \mathrm{s^{-1}}$ at 700 K and $6.32\ \mathrm{s^{-1}}$ at 900 K. Heating therefore speeds it up by
\begin{equation}
\frac{k_L(T_2)}{k_L(T_1)}=1584 .
\end{equation}
An easy process that has become about 1600 times faster should leave its slower competitor further behind. The hotter anneal should thus favour $L$ and give a film richer in it.

\section{Where the argument fails}

The number 1584 is correct, but it compares $L$ with itself at another temperature. The question compares $L$ with $H$ at the same temperature, so the speed-up of $H$ is needed too.

Take the logarithm of Eq.~\eqref{eq:arr} and differentiate. Since $d(1/T)/dT=-1/T^2$,
\begin{equation}
\frac{d\ln k_i}{dT}=-\frac{E_i}{k_B}\frac{d}{dT}\frac1T=\frac{E_i}{k_BT^2}.
\label{eq:slope}
\end{equation}
The relative gain per kelvin is proportional to the barrier. A low barrier makes a process fast at a given temperature, but it also makes the process less sensitive to temperature. The tempting solution took the first property for the second. Here $k_H$ rises from $1.448\times10^{-3}$ to $4.792\ \mathrm{s^{-1}}$, a factor of 3310. Both products form faster, and $H$ gains more.

\section{The relative rate}

Define $R=k_L/k_H$ and $\Delta=E_H-E_L=0.2$ eV. Dividing the two rate constants gives
\begin{equation}
R(T)=\frac{\nu_L}{\nu_H}\,e^{-(E_L-E_H)/\tau}
=\frac{\nu_L}{\nu_H}\,e^{\Delta/\tau}.
\label{eq:R}
\end{equation}
The exponent is positive, so $R$ falls on heating. Let $Q$ be the factor by which it is reduced:
\begin{equation}
Q=\frac{R(T_1)}{R(T_2)}
=\exp\!\left[\frac{\Delta}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right]
=\exp\!\left[\frac{\Delta\,(T_2-T_1)}{k_BT_1T_2}\right].
\label{eq:Q}
\end{equation}
The prefactor ratio has cancelled because it was taken to be the same at both temperatures. The individual barriers have cancelled as well, apart from their difference. With $1/T_1-1/T_2=3.1746\times10^{-4}\ \mathrm{K^{-1}}$,
\begin{equation}
\ln Q=\frac{0.2\times3.1746\times10^{-4}}{8.617\times10^{-5}}=0.7368,
\qquad Q=2.09 .
\end{equation}
The relative rate of the low-barrier phase is cut by about 2.1. The two speed-ups agree with this, since $3310/1584=2.09$. For the stated prefactors, $R$ itself goes from 2.754 to 1.318, so $L$ remains the faster product at both temperatures.

Two limits show what temperature can do. If $\Delta\to0$, then $Q\to1$: equal barriers respond equally. If $T_2\to\infty$ at fixed $T_1$, Eq.~\eqref{eq:R} gives $R\to\nu_L/\nu_H$, which is 0.1 here. Heating removes the advantage of the lower barrier and leaves the ratio of prefactors. With $\nu_H>\nu_L$, $H$ becomes the faster product above the temperature at which $\Delta/\tau=\ln(\nu_H/\nu_L)$. With equal prefactors, $R$ stays above one at every finite temperature.

\section{Why a barrier difference gives this ratio}

The exponential in Eq.~\eqref{eq:R} can be obtained from local thermal motion. Consider a random walk on sites $j$ in a potential $V_j$, starting at the bottom of a well, $j=0$, with $V_0=0$. An exit lies beyond a barrier of height $E_L$ on the left and another beyond a barrier of height $E_H$ on the right. The hopping rates
\begin{equation}
w_{j\to j\pm1}=e^{-(V_{j\pm1}-V_j)/2\tau}
\end{equation}
obey detailed balance. Let $q_j$ be the probability of leaving on the left when starting from $j$. It equals 1 at the left exit and 0 at the right exit. Averaging over the next hop gives
\begin{equation}
w_{j\to j+1}(q_{j+1}-q_j)=w_{j\to j-1}(q_j-q_{j-1}).
\end{equation}
Multiply by $e^{-V_j/\tau}$. The left side becomes $e^{-(V_j+V_{j+1})/2\tau}(q_{j+1}-q_j)$, and the right side is the same expression with $j$ replaced by $j-1$. This quantity is therefore the same on every bond, so
\begin{equation}
q_j-q_{j+1}=C\,e^{(V_j+V_{j+1})/2\tau}.
\end{equation}
Summing from $j=0$ to the right exit gives $q_0$, and summing from the left exit to $j=0$ gives $1-q_0$. The constant $C$ drops out of their ratio:
\begin{equation}
\frac{q_0}{1-q_0}=
\frac{\sum_{\rm right}e^{(V_j+V_{j+1})/2\tau}}{\sum_{\rm left}e^{(V_j+V_{j+1})/2\tau}} .
\end{equation}
For barriers high compared with $\tau$ and a fine grid, each sum is dominated by its barrier top. There $V\simeq E_i-\kappa_ix^2/2$, with $x$ measured from the top, and the Gaussian sum is proportional to $e^{E_i/\tau}\sqrt{2\pi\tau/\kappa_i}$. To leading order in $\tau/E_i$,
\begin{equation}
\frac{q_0}{1-q_0}\simeq\sqrt{\frac{\kappa_L}{\kappa_H}}\;e^{\Delta/\tau}.
\end{equation}
The factor $\sqrt\tau$ has cancelled, so to this order the prefactor ratio does not depend on temperature in this model. Solving the linear equations numerically for two $\sin^2$-shaped barriers of 0.8 and 1.0 eV, on 200 intervals, gives a reduction of 2.092 between 700 and 900 K. This is 0.15\,\% above Eq.~\eqref{eq:Q}, which is a leading-order result for this walk; on finer grids the value tends to 2.093.

\section{From rates to the finished film}

Let $a$ be the untransformed fraction and $x_L$, $x_H$ the fractions converted to each product. Assume first-order, irreversible conversion:
\begin{equation}
\dot a=-(k_L+k_H)a,\qquad \dot x_L=k_La,\qquad \dot x_H=k_Ha .
\label{eq:ode}
\end{equation}
At constant temperature $a=e^{-(k_L+k_H)t}$, and integration from $x_i(0)=0$ gives
\begin{equation}
x_i=\frac{k_i}{k_L+k_H}\left[1-e^{-(k_L+k_H)t}\right].
\end{equation}
The bracket is common to both products. Hence $x_L/x_H=R$ at every time $t>0$, and the fraction of $L$ in the crystallized material is
\begin{equation}
f=\frac{k_L}{k_L+k_H}=\frac{R}{1+R}.
\end{equation}
This is 73.4\,\% at 700 K and 56.9\,\% at 900 K. The fraction falls by less than the ratio does. With $R_1=R(T_1)$ and $R_2=R(T_2)$,
\begin{equation}
\frac{f_1}{f_2}=\frac{R_1}{R_2}\,\frac{1+R_2}{1+R_1}
=2.089\times\frac{2.318}{3.754}=1.29 .
\end{equation}
Since $R_1>R_2$, the last factor is below one and $f_1/f_2<Q$. If $L$ dominates strongly at both temperatures, $f_1/f_2\to1$ and the composition hardly changes. If $L$ is a very small fraction at both, so that $R_1,R_2\ll1$, then $f_1/f_2\to Q$. A statement that the amount of $L$ is cut by 2.1 would thus be wrong for this film.

The lifetime $1/(k_L+k_H)$ is 184 s at 700 K and 0.09 s at 900 K. Holds of 1200 s and 1 s leave 0.15\,\% and 0.0015\,\% amorphous material, so both anneals are practically complete. The hold times differ, but this does not affect the comparison of $x_L/x_H$, which is independent of time.

The first-order assumption matters. Suppose instead that the barriers govern the growth speeds $v_i$ of flat circular grains, so that $v_L/v_H=R$, and that all nuclei are present from the start in numbers independent of temperature. Before grains meet, each has area $\pi v_i^2t^2$. The area ratio is then proportional to $R^2$ and falls by $Q^2=4.4$. The relative growth speed is still cut by 2.1, but the early amounts respond more strongly.

\section{Does the film reach 900 K while still amorphous?}

A lifetime of 0.09 s is short compared with ordinary heating times. Let the temperature rise at a constant rate $b$. With $dt=dT/b$, Eq.~\eqref{eq:ode} gives
\begin{equation}
a(T)=\exp\!\left[-\frac1b\int^T(k_L+k_H)\,dT'\right].
\end{equation}
Put $y_i=E_i/(k_BT)$ and $E_1(y)=\int_y^\infty e^{-s}ds/s$. The integral of each rate constant from zero temperature is
\begin{equation}
\int_0^T k_i\,dT'=\nu_i\left[T e^{-y_i}-\frac{E_i}{k_B}E_1(y_i)\right].
\label{eq:ramp}
\end{equation}
To verify this, use $dy_i/dT=-y_i/T$ and $E_1'(y)=-e^{-y}/y$. The first term has derivative $e^{-y_i}+y_ie^{-y_i}$. The second, with its minus sign, has derivative $-(E_i/k_B)e^{-y_i}/T=-y_ie^{-y_i}$. Their sum is $e^{-y_i}$, as required, and both terms vanish as $T\to0$. Starting from room temperature instead makes a negligible difference for these barriers.

For $y_i\gg1$, $E_1(y)\simeq e^{-y}(1/y-1/y^2)$. The leading terms in Eq.~\eqref{eq:ramp} cancel and leave $k_iT/y_i=k_i\,k_BT^2/E_i$. The film therefore arrives largely amorphous if
\begin{equation}
b\gg\sum_i k_i\,\frac{k_BT_2^2}{E_i}
\simeq 6.32\times34.9+4.79\times31.7\simeq 370\ \mathrm{K/s}.
\label{eq:cond}
\end{equation}
Here 34.9 and 31.7 K are the values of $k_BT_2^2/E_i$ for $L$ and $H$. The full expression, Eq.~\eqref{eq:ramp}, gives 347 K/s.

Rapid thermal heating at 50 K/s fails this condition. By the full expression, 99.9\,\% of the film has crystallized on reaching 900 K, half of it by 833 K. Heating at $10^4$ K/s satisfies it: 3.4\,\% has crystallized on arrival.

The composition follows from integrating Eq.~\eqref{eq:ode} over the whole thermal history:
\begin{equation}
\frac{x_L}{x_H}=\frac{\int k_La\,dt}{\int k_Ha\,dt}
=\frac{\int R(T(t))\,k_Ha\,dt}{\int k_Ha\,dt}.
\end{equation}
This is an average of $R$, weighted by the rate at which $H$ forms. During heating $T<T_2$ and $R>R_2$, so the average exceeds $R_2$. At 50 K/s it is 1.651 instead of 1.318. The value of $R$ at the half-conversion temperature, $0.1\,e^{0.2/(k_B\times833\,\mathrm{K})}=1.62$, is close to it: the film records the temperature at which it crystallized, not the set point.

The film annealed at 700 K is little affected, since at 50 K/s it has converted by 0.21\,\% on arrival, and its ratio remains 2.754. The reduction found by comparing the two finished films is therefore
\begin{equation}
\frac{2.754}{1.651}=1.67\quad(50\ \mathrm{K/s}),\qquad
\frac{2.754}{1.322}=2.08\quad(10^4\ \mathrm{K/s}),
\end{equation}
where the rate in brackets is that of the film taken to 900 K. The factor 2.09 belongs to the rate constants at the two temperatures. The finished films show it if each converts at its own set point.

\section{How firm is the factor?}

\paragraph{Barrier difference and temperature.} A gap of 0.18 eV gives $Q=1.94$, and 0.22 eV gives 2.25. From Eq.~\eqref{eq:slope}, $d\ln R/dT=-\Delta/(k_BT^2)$. To first order, a temperature error of 10 K changes $R$ by 4.7\,\% at 700 K and by 2.9\,\% at 900 K.

\paragraph{Prefactors.} If $\nu_L/\nu_H$ grew in proportion to $T$ at fixed $\Delta$, the reduction would become $Q\,T_1/T_2=1.62$. It matters, however, how $\Delta$ was obtained. Since $d\ln T/d(1/\tau)=-\tau$, the slope of $\ln R$ against $1/\tau$ would then be $\Delta-\tau$. If 0.2 eV is this measured slope in the range from 700 to 900 K, most of the prefactor's effect is already contained in it.

\paragraph{Reverse attachment.} Atoms can also return from crystal to amorphous material. If a step lowers the free energy by $g_i$, detailed balance multiplies the forward rate by $1-e^{-g_i/\tau}$. Take rough driving energies $g_L=0.2$ eV and $g_H=0.3$ eV per formula unit, with one formula unit attached per step. The ratio of the factors for $L$ and $H$ is 0.970 at 700 K and 0.944 at 900 K. The reduction rises to $2.089\times0.970/0.944=2.15$, because the less stable product suffers more from reversal when hot. If $L$ is the more stable product, as surface energy can make it in a thin film, the sign reverses: exchanging the two driving energies gives 2.03.

\paragraph{Tunnelling.} For a parabolic barrier of frequency $\omega$, the transmission at energy $z\tau$ above the top is $1/(1+e^{-2\pi z/u})$, with $u=\hbar\omega/\tau$. With $s=e^{-2\pi z/u}$, the thermal average relative to classical crossing is
\begin{equation}
\int_{-\infty}^{\infty}\!\frac{e^{-z}\,dz}{1+e^{-2\pi z/u}}
=\frac{u}{2\pi}\int_0^\infty\!\frac{s^{u/2\pi-1}}{1+s}\,ds
=\frac{u/2}{\sin(u/2)},
\end{equation}
valid for $0<u<2\pi$. A mode of 40 meV gives 1.019 at 700 K and 1.011 at 900 K. Even if it acts on $L$ alone, $Q$ becomes 2.10.

\paragraph{Later transformation.} Crystallized $L$ may turn into $H$ during the hold. If this has rate constant $\nu e^{-E/\tau}$, the loss over a time $t$ is at most $1-\exp(-\nu te^{-E/\tau})$, the value for material present from the start. Keeping this bound below 5\,\% requires
\begin{equation}
E>\tau\ln\frac{\nu t}{-\ln0.95}.
\end{equation}
For $\nu=10^{13}\ \mathrm{s^{-1}}$ the barrier must exceed 2.41 eV for 1200 s at 700 K, and 2.55 eV for 1 s at 900 K. These values cover the hold alone. At 50 K/s the hotter film crystallizes before the hold begins, and the $L$ already formed can also transform during the rest of the heating, so the barrier for a 5\,\% loss rises to 2.58 eV. Cooling adds to the loss: the barrier becomes 2.60 eV for cooling at 50 K/s and 2.66 eV at 10 K/s. With a lower barrier, the final composition can depart far from $R$, although the initial rates still obey Eq.~\eqref{eq:Q}.

\section{The model beside a real capacitor film}

Many anneals of hafnia-zirconia capacitors lie roughly between 400 and 600 $^\circ$C, so 427 $^\circ$C is an ordinary setting and 627 $^\circ$C is on the hot side. Heating at tens of kelvin per second is usual in lamp furnaces. Heating at $10^4$ K/s followed by a steady hold of 1 s is not a usual schedule; it serves here to isolate the isothermal limit. The barriers and prefactors are rough model values, and the phase fractions depend on them directly. Parallel formation with fixed barriers is itself an assumption: in real films the monoclinic phase is often attributed to transformation of tetragonal grains that formed first, and nucleation barriers depend on temperature. The model therefore does not establish why hotter anneals give more monoclinic material. Composition, thickness, electrodes and strain can change the barriers, and $L$ need not all be polar after cooling, so 73\,\% is not a predicted ferroelectric fraction. For these parameters, heating at 50 K/s breaks the assumption that the hotter film converts at its set temperature, and this moves the observed reduction from 2.09 to 1.67. Lowering the set point keeps more $L$ under the conditions used here (parallel formation, a lower barrier for $L$, little later transformation, and enough time to finish crystallizing), provided that much of the film is still amorphous when it reaches the lower set point. At 50 K/s the film is 99.9\,\% crystallized by 900 K, so, if $L$ never turned into $H$, lowering the set point from 1000 to 900 K would change almost nothing. Later transformation removes this insensitivity: with $\nu=10^{13}\ \mathrm{s^{-1}}$, a barrier of 2.55 eV and a hold of 1 s, $L$ makes up 58\,\% of the film at 900 K and 6\,\% at 1000 K. The numerical output below lists the main values.

\section*{Table of computed values}
\begin{verbatim}
Boltzmann constant: 8.617333e-05 eV/K
Barriers low, high: 2.0, 2.2 eV; gap 0.2 eV
Prefactors low, high: 1e+12, 1e+13 1/s
Inverse-temperature step: 3.1746e-04 1/K
ln Q: 0.7368
Reduction Q of relative rate: 2.089
Q from two-exit random walk: 2.092
Q from integrated amounts: 2.089
--- 700 K (427 deg C), hold 1200 s
kB*T: 0.06032 eV
k_low, k_high: 3.987e-03, 1.448e-03 1/s
Amorphous lifetime: 184 s
R = k_low/k_high: 2.754
Low-barrier phase fraction: 73.4 %
Amorphous left after hold: 0.15 %
Change of R for 10 K error: 4.7 % (linear)
Tunnelling factor: 1.0186
Later-transformation barrier needed: 2.41 eV
--- 900 K (627 deg C), hold 1 s
kB*T: 0.07756 eV
k_low, k_high: 6.317e+00, 4.792e+00 1/s
Amorphous lifetime: 0.09 s
R = k_low/k_high: 1.318
Low-barrier phase fraction: 56.9 %
Amorphous left after hold: 0.0015 %
Change of R for 10 K error: 2.9 % (linear)
Tunnelling factor: 1.0112
Later-transformation barrier needed: 2.55 eV
--- comparison and neglected effects
Speed-up of k_low, k_high: 1584, 3310 times
Reduction of phase fraction: 1.290
Heating rates rapid, flash: 50, 10000 K/s
Converted on reaching 700 K, rapid: 0.21 %
Converted on reaching 900 K, rapid: 99.90 %
Converted on reaching 900 K, flash: 3.41 %
Half-conversion temperature, rapid: 833 K
Amount ratio, 700 K rapid: 2.754
Amount ratio, 900 K rapid: 1.651
Amount ratio, 900 K flash: 1.322
Reduction with rapid heating to 900 K: 1.668
Reduction with flash heating to 900 K: 2.083
Q for gap 0.18, 0.22 eV: 1.941, 2.249
Q if prefactor ratio grows as T: 1.625
Driving energies low, high: 0.2, 0.3 eV
Q with reverse attachment: 2.148
Barrier mode: 40 meV; Q with tunnelling: 2.104
Later transformation: prefactor 1e+13 1/s, loss 5 %
\end{verbatim}
